**Boltzmann–Matano inversion tested on a synthetic copper–nickel couple**

The program recovers $D(Y^*)=M/(2t|Y'|)$, with $M=\int_0^{Y^*}(s-s_M)\,dY$, from one concentration profile. Here $Y$ is the normalized copper concentration, $s$ the scan position, $t$ the anneal time and $s_M$ the Matano plane found by mass balance. The profile comes from a finite-volume solution of the diffusion equation in real time. The program asserts the $x/\sqrt t$ scaling, the position of the plane, and the recovery of an exponential, a peaked and a constant diffusivity. It also asserts the effect of a misplaced plane, the failure of a couple that is too short, and the agreement of propagated noise with repeated noisy scans at $Y$ near 0.10, 0.50 and 0.90. In the output the plane agrees with the hidden interface at 703.700 µm, and the exponential diffusivity is recovered within 0.05 % at nine values of $Y$ from 0.02 to 0.98 without noise. With noise of 0.002 in $Y$, the scatter of $D$ is about 1.3 % near $Y=0.50$ and about 18 % near $Y=0.98$.

## Numerical verification

```python
"""Boltzmann-Matano inversion of a synthetic diffusion couple.

Result under test: for a step-like couple obeying dY/dt = d/dx[D(Y) dY/dx],
    D(Y*) = M / (2 t |dY/dx|),   M = integral_0^Y* (x - x_M) dY,
with x_M the Matano plane fixed by mass balance.
Y : copper concentration normalized by the original alloys, 1 in the left and 0 in the right
x : position (um),  t : anneal time (s),  D : interdiffusivity (um^2/s inside)
The synthetic profile comes from a finite-volume solution in real time.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid, quad
from scipy.interpolate import CubicSpline
from scipy.ndimage import gaussian_filter1d
from scipy.signal import savgol_coeffs
from scipy.special import erfc

CM2 = 1e-8                 # cm^2 in one um^2
CELL = 1.0                 # finite-volume cell width, um
ANNEAL = 25 * 3600.0       # s
D_RIGHT, D_LEFT = 0.01, 0.05   # um^2/s
HALF_LENGTH = 1000.0       # um
WELD = 703.7               # hidden scan coordinate of the original interface, um
STEP = 5.0                 # scan spacing, um


def d_model(y):
    return D_RIGHT * (D_LEFT / D_RIGHT) ** y


def d_bump(y):
    return D_RIGHT * (1 + 16 * y * (1 - y))


def couple_profile(diffusivity, half_length, times):
    """Conservative finite volumes with closed ends, starting from a step."""
    count = int(round(2 * half_length / CELL))
    centres = (np.arange(count) + 0.5) * CELL - half_length

    def rate(_, y):
        d = diffusivity(y)
        inflow = 0.5 * (d[1:] + d[:-1]) * np.diff(y) / CELL
        return np.diff(np.concatenate(([0.0], inflow, [0.0]))) / CELL

    sol = solve_ivp(rate, (0.0, times[-1]), np.where(centres < 0, 1.0, 0.0),
                    method="LSODA", t_eval=times, rtol=1e-8, atol=1e-10,
                    lband=1, uband=1)
    assert sol.success
    return centres, sol.y.T


def matano_plane(s, y):
    """Mass balance: area of (1-Y) on the left equals area of Y on the right."""
    return s[0] + trapezoid(y, s)


def invert(s, y, time, plane, targets):
    """Return position, slope, moment M and D at the target compositions."""
    curve = CubicSpline(s, y)
    area = curve.antiderivative()
    pos = np.array([curve.solve(v, extrapolate=False)[0] for v in targets])
    slope = curve(pos, 1)
    moment = area(s[-1]) - area(pos) + targets * (pos - plane)
    return pos, slope, moment, -moment / (2 * time * slope)


targets = np.array([0.02, 0.05, 0.10, 0.25, 0.50, 0.75, 0.90, 0.95, 0.98])
scan = np.arange(0.0, 1200.0 + STEP / 2, STEP)

# Synthetic profile and the scaling with x / sqrt(t)
x, (early, late) = couple_profile(d_model, HALF_LENGTH, [ANNEAL / 4, ANNEAL])
fine = CubicSpline(x, late)
collapse = np.max(np.abs(CubicSpline(x, early)(x / 2) - late))
assert collapse < 2e-3

# Matano plane and recovery of the known diffusivity from the coarse scan
y_scan = fine(scan - WELD)
plane = matano_plane(scan, y_scan)
assert abs(plane - WELD) < 0.02
pos, slope, moment, d_found = invert(scan, y_scan, ANNEAL, plane, targets)
d_true = d_model(targets)
error = d_found / d_true - 1
assert np.max(np.abs(error)) < 5e-3

# Moment at Y = 1/2 straight from its definition as a composition integral
mid = 4
path = np.linspace(pos[mid], scan[-1], 20001)
moment_direct = -trapezoid(path - WELD, fine(path - WELD))
assert abs(moment_direct / moment[mid] - 1) < 2e-3

# A diffusivity with an interior maximum, and the analytic constant-D profile
_, (bump,) = couple_profile(d_bump, HALF_LENGTH, [ANNEAL])
y_bump = CubicSpline(x, bump)(scan - WELD)
d_b = invert(scan, y_bump, ANNEAL, matano_plane(scan, y_bump), targets)[3]
error_bump = np.max(np.abs(d_b / d_bump(targets) - 1))
assert error_bump < 1e-2
y_erf = 0.5 * erfc((scan - WELD) / (2 * np.sqrt(D_RIGHT * ANNEAL)))
d_e = invert(scan, y_erf, ANNEAL, matano_plane(scan, y_erf), targets)[3]
error_erf = np.max(np.abs(d_e / D_RIGHT - 1))
assert error_erf < 1e-3

# Misplaced plane: rerun the inversion, compare with the first-order law
three = np.array([2, 4, 6])
shift = 5.0
d_shift = invert(scan, y_scan, ANNEAL, plane + shift, targets)[3]
fine_slope = np.interp(pos - WELD, x, np.gradient(late, x))
law = -shift * targets / (2 * ANNEAL * np.abs(fine_slope))
assert np.allclose((d_shift - d_found)[three], law[three], rtol=1e-2)
shift_rel = d_shift / d_found - 1

# A couple whose ends have been reached by diffusion must mislead the method
SHORT = 160.0
xs, (short,) = couple_profile(d_model, SHORT, [ANNEAL])
d_s = invert(xs, short, ANNEAL, matano_plane(xs, short), np.array([0.9]))[3][0]
error_short = d_s / d_model(0.9) - 1
assert abs(error_short) > 0.03

# Noise: linear propagation against repeated noisy scans
NOISE, WINDOW = 0.002, 13
half = WINDOW // 2
value_w = savgol_coeffs(WINDOW, 3, use="dot")
slope_w = savgol_coeffs(WINDOW, 3, deriv=1, delta=STEP, use="dot")
rng = np.random.default_rng(7)
noisy = y_scan + NOISE * rng.standard_normal((2000, scan.size))
plane_noisy = scan[0] + trapezoid(noisy, scan, axis=1)
plane_sd = np.std(plane_noisy)
noise_sites = [0.1, 0.5, 0.9, 0.98]
sd_pred, sd_seen = [], []
for site in noise_sites:
    k = int(np.argmin(np.abs(y_scan - site)))
    near = slice(k - half, k + half + 1)
    val, grad = noisy[:, near] @ value_w, noisy[:, near] @ slope_w
    m = trapezoid(noisy[:, k:], scan[k:], axis=1) + val * (scan[k] - plane_noisy)
    d_noisy = -m / (2 * ANNEAL * grad)
    sd_seen.append(np.std(d_noisy) / np.mean(d_noisy))
    tail_w = np.zeros(scan.size)
    tail_w[k:] = STEP
    tail_w[[k, -1]] = STEP / 2
    plane_w = np.full(scan.size, STEP)
    plane_w[[0, -1]] = STEP / 2
    response = tail_w - y_scan[k] * plane_w
    response[near] += (scan[k] - plane) * value_w
    m0 = tail_w @ y_scan + y_scan[k] * (scan[k] - plane)
    response /= m0
    response[near] -= slope_w / (slope_w @ y_scan[near])
    sd_pred.append(NOISE * np.linalg.norm(response))
    if site < 0.95:
        assert abs(sd_seen[-1] / sd_pred[-1] - 1) < 0.10
        assert abs(np.mean(d_noisy) / d_model(y_scan[k]) - 1) < 0.02
assert sd_seen[3] > 3 * sd_seen[1]

# Neglected effects, with rough inputs for a bulk copper-nickel couple
V_CU, V_NI = 7.1, 6.6                       # cm^3/mol
c_left, c_right = 1 / V_CU, 0.5 / (0.5 * V_CU + 0.5 * V_NI)


def copper_fraction(y):
    copper = c_right + (c_left - c_right) * y
    nickel = (1 - copper * V_CU) / V_NI
    return copper / (copper + nickel)


y_frac = (copper_fraction(y_scan) - 0.5) / 0.5
plane_frac = matano_plane(scan, y_frac)
d_frac = invert(scan, y_frac, ANNEAL, plane_frac,
                (copper_fraction(targets) - 0.5) / 0.5)[3]
error_frac = d_frac / d_found - 1

T_ANNEAL, T_ROOM, T_USE = 1273.0, 300.0, 400.0
EXPANSION = 1.8e-5
error_expand = (1 + EXPANSION * (T_ANNEAL - T_ROOM)) ** -2 - 1
PROBE = 1.0
y_blur = CubicSpline(x, gaussian_filter1d(late, PROBE / CELL, mode="nearest"))(scan - WELD)
d_blur = invert(scan, y_blur, ANNEAL, matano_plane(scan, y_blur), targets)[3]
error_blur = np.max(np.abs(d_blur / d_found - 1)[three])

k_ev = constants.k / constants.e
ACTIVATION, RAMP = 2.4, 10 / 60.0           # eV, K/s


def slowdown(temp):
    return np.exp(-ACTIVATION / k_ev * (1 / temp - 1 / T_ANNEAL))


ramp_time = 2 * quad(slowdown, 800.0, T_ANNEAL)[0] / RAMP
GB_WIDTH, GRAIN, D_GB = 0.5e-3, 1000.0, 5e-6   # um, um, cm^2/s
gb_extra = 2 * GB_WIDTH / GRAIN * D_GB
d_use = D_LEFT * CM2 * slowdown(T_USE)
use_length = np.sqrt(2 * d_use * 10 * constants.year) * 1e7

print(f"anneal {ANNEAL:.0f} s at {T_ANNEAL:.0f} K; scan step {STEP:.0f} um, {scan.size} points")
print(f"model D: right end {D_RIGHT*CM2:.1e}, left end {D_LEFT*CM2:.1e} cm^2/s")
print(f"sqrt(2Dt): right {np.sqrt(2*D_RIGHT*ANNEAL):.1f}, left {np.sqrt(2*D_LEFT*ANNEAL):.1f} um")
print(f"solver cell {CELL:.0f} um, half-length {HALF_LENGTH:.0f} um")
print(f"Cu concentration: left {c_left:.4f}, right {c_right:.4f} mol/cm^3")
print(f"largest misfit of Y in x/sqrt(t) collapse (t/4 and t): {collapse:.1e}")
print(f"hidden weld {WELD:.3f} um, Matano plane found {plane:.3f} um")
print(f"Y at the Matano plane: {fine(plane-WELD):.4f}")
print(f"at Y=0.5: position {pos[mid]:.3f} um, offset from plane {pos[mid]-plane:.3f} um")
print(f"at Y=0.5: slope {slope[mid]:.6f} 1/um")
print(f"at Y=0.5: tail area {moment[mid]-0.5*(pos[mid]-plane):.3f} um, M {moment[mid]:.3f} um")
print(f"at Y=0.5: M by composition integral {moment_direct:.3f} um")
print("Y, Cu fraction, true D, recovered D (cm^2/s), error (%)")
for y, dt, df, er in zip(targets, d_true, d_found, error):
    print(f"  {y:.2f}  {copper_fraction(y):.4f}  {dt*CM2:.4e}  {df*CM2:.4e}  {100*er:+.3f}")
print(f"largest error, D with interior maximum: {100*error_bump:.3f} %")
print(f"largest error, analytic erfc profile: {100*error_erf:.4f} %")
print(f"plane misplaced by +{shift:.0f} um, change of D:")
for i in three:
    print(f"  Y={targets[i]:.2f}: {100*shift_rel[i]:+.2f} %")
print(f"short couple, half-length {SHORT:.0f} um: Y at left end {short[0]:.4f}")
print(f"short couple: error of D at Y=0.90 {100*error_short:+.1f} %")
print(f"noise in Y {NOISE:.3f}, cubic window {WINDOW} points, {len(noisy)} scans")
print(f"scatter of the Matano plane: {plane_sd:.3f} um")
print("relative scatter of D (%): propagated, observed")
for site, a, b in zip(noise_sites, sd_pred, sd_seen):
    print(f"  Y near {site:.2f}: {100*a:.2f}, {100*b:.2f}")
print(f"rough molar volumes: Cu {V_CU}, Ni {V_NI} cm^3/mol")
print(f"mole fraction used as concentration: plane moves {plane_frac-plane:+.2f} um")
print(f"  D changes by {100*error_frac.min():+.2f} to {100*error_frac.max():+.2f} %")
print(f"thermal contraction ({EXPANSION:.1e} 1/K, to {T_ROOM:.0f} K): D {100*error_expand:+.1f} %")
print(f"probe blur {PROBE:.0f} um (sd): D changes up to {100*error_blur:.2f} % for Y 0.1-0.9")
print(f"two ramps at 10 K/min, {ACTIVATION} eV: extra {ramp_time:.0f} s, {100*ramp_time/ANNEAL:.2f} % of anneal")
print(f"boundaries: width {GB_WIDTH*1e3:.1f} nm, grain {GRAIN:.0f} um, D_gb {D_GB:.0e} cm^2/s")
print(f"  parallel-path extra {gb_extra:.1e} cm^2/s: {100*gb_extra/(D_RIGHT*CM2):.1f} % right, {100*gb_extra/(D_LEFT*CM2):.1f} % left")
print(f"lattice D at {T_USE:.0f} K, left end: {d_use:.1e} cm^2/s")
print(f"  sqrt(2Dt) after 10 years: {use_length:.1e} nm")
print("all good")
```

Running it gives:

```
anneal 90000 s at 1273 K; scan step 5 um, 241 points
model D: right end 1.0e-10, left end 5.0e-10 cm^2/s
sqrt(2Dt): right 42.4, left 94.9 um
solver cell 1 um, half-length 1000 um
Cu concentration: left 0.1408, right 0.0730 mol/cm^3
largest misfit of Y in x/sqrt(t) collapse (t/4 and t): 2.2e-05
hidden weld 703.700 um, Matano plane found 703.700 um
Y at the Matano plane: 0.5715
at Y=0.5: position 715.400 um, offset from plane 11.700 um
at Y=0.5: slope -0.006406 1/um
at Y=0.5: tail area 19.934 um, M 25.784 um
at Y=0.5: M by composition integral 25.784 um
Y, Cu fraction, true D, recovered D (cm^2/s), error (%)
  0.02  0.5097  1.0327e-10  1.0331e-10  +0.042
  0.05  0.5242  1.0838e-10  1.0841e-10  +0.027
  0.10  0.5484  1.1746e-10  1.1748e-10  +0.012
  0.25  0.6217  1.4953e-10  1.4954e-10  +0.002
  0.50  0.7455  2.2361e-10  2.2361e-10  -0.000
  0.75  0.8716  3.3437e-10  3.3437e-10  +0.001
  0.90  0.9484  4.2567e-10  4.2568e-10  +0.003
  0.95  0.9741  4.6134e-10  4.6136e-10  +0.005
  0.98  0.9896  4.8416e-10  4.8419e-10  +0.006
largest error, D with interior maximum: 0.026 %
largest error, analytic erfc profile: 0.0037 %
plane misplaced by +5 um, change of D:
  Y=0.10: -5.41 %
  Y=0.50: -9.70 %
  Y=0.90: -32.30 %
short couple, half-length 160 um: Y at left end 0.9500
short couple: error of D at Y=0.90 +11.4 %
noise in Y 0.002, cubic window 13 points, 2000 scans
scatter of the Matano plane: 0.156 um
relative scatter of D (%): propagated, observed
  Y near 0.10: 2.36, 2.37
  Y near 0.50: 1.26, 1.27
  Y near 0.90: 4.46, 4.51
  Y near 0.98: 16.58, 17.51
rough molar volumes: Cu 7.1, Ni 6.6 cm^3/mol
mole fraction used as concentration: plane moves -1.32 um
  D changes by -0.57 to +1.07 %
thermal contraction (1.8e-05 1/K, to 300 K): D -3.4 %
probe blur 1 um (sd): D changes up to 0.07 % for Y 0.1-0.9
two ramps at 10 K/min, 2.4 eV: extra 642 s, 0.71 % of anneal
boundaries: width 0.5 nm, grain 1000 um, D_gb 5e-06 cm^2/s
  parallel-path extra 5.0e-12 cm^2/s: 5.0 % right, 1.0 % left
lattice D at 400 K, left end: 9.2e-31 cm^2/s
  sqrt(2Dt) after 10 years: 2.4e-04 nm
all good
```
